# Why Grid Forces Improve When the Gradient Acts on the Wavefunction: verification in Python

```python
"""Nonlocal pseudopotential force on a uniform grid: two forms compared.

Energy E = f D b^2, b(R) = integral beta(r-R) psi(r); force F = -2 f D b g.
  projector form    g_P = - grid sum of (d beta/dx) psi
  wavefunction form g_W = + grid sum of beta (d psi/dx)
Result under test: the alias at reciprocal grid vector G carries the factor
(k+G) in g_P but only k in g_W. With psi held fixed while the atom moves, g_W
then has the smaller rms aliasing error over atom positions when psi is
band-limited on the grid and its gradient is accurate. At single positions, or
when psi moves with the atom, g_P can have the smaller error.
sigma, a: Gaussian widths of beta and psi; d: their separation along x;
h: grid spacing; L: side of the periodic cell. Hartree atomic units.
"""
import numpy as np
from math import factorial
from scipy.integrate import quad
from scipy.constants import physical_constants

L, sigma, a, d = 12.0, 0.4, 1.2, 0.8
D, f = 1.0, 2.0
S = a**2 + sigma**2
X = d / S
to_ev_ang = (physical_constants["Hartree energy in eV"][0]
             / (physical_constants["Bohr radius"][0] * 1e10))


def wrap(x):
    return (x + L / 2) % L - L / 2


def gaussian(x, width):
    """Normalized 1D Gaussian and its derivative, periodic in L."""
    value, slope = 0.0, 0.0
    for image in (-L, 0.0, L):
        y = wrap(x) + image
        g = (np.pi * width**2) ** -0.25 * np.exp(-y**2 / (2 * width**2))
        value = value + g
        slope = slope - y / width**2 * g
    return value, slope


def spectral_derivative(values, h):
    """Derivative along axis 0 from the grid samples alone."""
    n = values.shape[0]
    k = 2 * np.pi * np.fft.fftfreq(n, h)
    if n % 2 == 0:
        k[n // 2] = 0.0
    k = k.reshape((n,) + (1,) * (values.ndim - 1))
    return np.fft.ifft(1j * k * np.fft.fft(values, axis=0), axis=0).real


def stencil_derivative(values, h, order):
    """Central finite difference of the given even order along axis 0."""
    n = order // 2
    result = np.zeros_like(values)
    for m in range(1, n + 1):
        c = ((-1) ** (m + 1) * factorial(n) ** 2
             / (m * factorial(n - m) * factorial(n + m)))
        result += c * (np.roll(values, -m, 0) - np.roll(values, m, 0)) / h
    return result


def grid_sums(spacings, atom, centre, order=None):
    """b, g_P and g_W from full three-dimensional grid sums."""
    axes = [h * np.arange(round(L / h)) for h in spacings]
    bx, by, bz = [gaussian(x - r, sigma) for x, r in zip(axes, atom)]
    px, py, pz = [gaussian(x - r, a) for x, r in zip(axes, centre)]
    beta = np.einsum("i,j,k->ijk", bx[0], by[0], bz[0])
    beta_slope = np.einsum("i,j,k->ijk", bx[1], by[0], bz[0])
    psi = np.einsum("i,j,k->ijk", px[0], py[0], pz[0])
    if order is None:
        psi_slope = spectral_derivative(psi, spacings[0])
    else:
        psi_slope = stencil_derivative(psi, spacings[0], order)
    dv = np.prod(spacings)
    return (dv * np.sum(beta * psi), -dv * np.sum(beta_slope * psi),
            dv * np.sum(beta * psi_slope))


def force(b, g):
    return -2 * f * D * b * g


# Continuum reference: closed form against adaptive quadrature
b_exact = (2 * a * sigma / S) ** 1.5 * np.exp(-d**2 / (2 * S))
g_exact = X * b_exact
F_exact = force(b_exact, g_exact)
norm = 1 / np.sqrt(np.pi * a * sigma)


def product(x, shift):
    return norm * np.exp(-x**2 / (2 * sigma**2) - (x - shift)**2 / (2 * a**2))


I_x = quad(product, -8, 8, args=(d,), epsabs=1e-13, points=[0])[0]
I_y = quad(product, -8, 8, args=(0.0,), epsabs=1e-13, points=[0])[0]
I_p = quad(lambda x: x / sigma**2 * product(x, d), -8, 8,
           epsabs=1e-13, points=[0])[0]
I_w = quad(lambda x: -(x - d) / a**2 * product(x, d), -8, 8,
           epsabs=1e-13, points=[0])[0]
assert abs(I_x * I_y**2 - b_exact) < 1e-10
assert abs(I_p * I_y**2 - g_exact) < 1e-10
assert abs(I_w * I_y**2 - g_exact) < 1e-10
print(f"Widths: projector {sigma} bohr, orbital {a} bohr; separation {d} bohr")
print(f"Cell side {L} bohr, D = {D} hartree, occupation f = {f}")
print(f"Continuum overlap b = {b_exact:.6f}, g = {g_exact:.6f} 1/bohr")
print(f"Continuum force F = {F_exact:.6f} hartree/bohr"
      f" = {F_exact * to_ev_ang:.4f} eV/angstrom")

# Fourier coefficients of the two 1D integrands at reciprocal grid vectors
h0 = 0.6
G0 = 2 * np.pi / h0
fine = np.linspace(-8, 8, 6401)
dx = fine[1] - fine[0]
w_b = product(fine, d)
w_P = fine / sigma**2 * w_b
w_W = -(fine - d) / a**2 * w_b


def coefficient(w, G):
    return dx * np.sum(w * np.exp(-1j * G * fine))


M = coefficient(w_b, G0)
c_P, c_W = coefficient(w_P, G0), coefficient(w_W, G0)
eps0 = np.exp(-G0**2 * a**2 * sigma**2 / (2 * S))
assert abs(abs(M) / I_x / eps0 - 1) < 1e-7
assert abs(c_P / M - (X - 1j * G0 * a**2 / S)) < 1e-6
assert abs(c_W / M - (X + 1j * G0 * sigma**2 / S)) < 1e-6
# Grid sum minus integral equals the sum of aliases, at a generic offset
offset = 0.17
nodes = h0 * np.arange(-15, 16) - offset
for w, factor in ((w_P, lambda x: x / sigma**2),
                  (w_W, lambda x: -(x - d) / a**2)):
    error = h0 * np.sum(factor(nodes) * product(nodes, d)) - dx * np.sum(w)
    aliases = sum(2 * (coefficient(w, n * G0)
                       * np.exp(-1j * n * G0 * offset)).real for n in (1, 2, 3))
    assert abs(error - aliases) < 1e-10 and abs(error) > 1e-6
print(f"1D integrands at h = {h0} bohr, first G = {G0:.4f} 1/bohr:")
print(f"  damping eps = |M(G)/M(0)| = {eps0:.4e}")
print(f"  momentum share: projector {G0 * a**2 / S:.4f},"
      f" orbital {G0 * sigma**2 / S:.4f} 1/bohr; X = {X:.4f} 1/bohr")
print(f"  |alias/integral|: projector form {abs(c_P) / I_p:.4e},"
      f" wavefunction form {abs(c_W) / I_w:.4e}")
print(f"  ratio of alias sizes {abs(c_P / c_W):.3f};"
      f" limit (a/sigma)^2 = {(a / sigma)**2:.3f}")


# Full 3D forces, atom and orbital moved rigidly through one grid cell
def rms_errors(h, order=None):
    errors = []
    for i in range(5):
        for j in range(5):
            for l in range(5):
                atom = L / 2 + h * np.array([i, j, l]) / 5
                b, gp, gw = grid_sums((h, h, h), atom, atom + [d, 0, 0], order)
                errors.append([force(b, gp) - F_exact, force(b, gw) - F_exact])
    return np.sqrt(np.mean(np.square(errors), axis=0))


print("3D force, rms error over 125 positions (hartree/bohr):")
for h in (0.4, 0.5, 0.6):
    rms = rms_errors(h)
    G = 2 * np.pi / h
    eps = np.exp(-G**2 * a**2 * sigma**2 / (2 * S))
    shares = np.array([G * a**2 / S, G * sigma**2 / S])
    predicted = abs(F_exact) * eps * np.sqrt(2 * (12 + (shares / X)**2))
    assert np.all(abs(rms / predicted - 1) < 0.01)
    assert rms[0] > 3 * rms[1]
    print(f"  h = {h} bohr: projector {rms[0]:.3e}, wavefunction {rms[1]:.3e},"
          f" gain {rms[0] / rms[1]:.2f}")
    print(f"    first-order formula: {predicted[0]:.3e}, {predicted[1]:.3e}")
rms_P, rms_W = rms
print(f"  at h = {h0} bohr in meV/angstrom: projector"
      f" {1e3 * rms_P * to_ev_ang:.2f}, wavefunction"
      f" {1e3 * rms_W * to_ev_ang:.2f}")

# One position in detail; which force is the derivative of the grid energy?
atom = np.array([L / 2 + 0.15, L / 2, L / 2])
centre = atom + [d, 0, 0]
cube = (h0, h0, h0)
b, gp, gw = grid_sums(cube, atom, centre)
step = 1e-4
E_plus, E_minus = [f * D * grid_sums(cube, atom + [s, 0, 0], centre)[0]**2
                   for s in (step, -step)]
F_numeric = -(E_plus - E_minus) / (2 * step)
assert abs(force(b, gp) - F_numeric) < 1e-7
assert abs(force(b, gw) - F_numeric) > 5e-4
print(f"One position, h = {h0} bohr, atom 0.15 bohr past a grid point along x:")
print(f"  b = {b:.6f}, g_P = {gp:.6f}, g_W = {gw:.6f} 1/bohr")
print(f"  F_P = {force(b, gp):.6f}, F_W = {force(b, gw):.6f} hartree/bohr")
print(f"  -dE_grid/dR at fixed psi = {F_numeric:.6f} hartree/bohr")

# Coarse only in y and z: aliases perpendicular to x hit both forms equally
b, gp, gw = grid_sums((0.3, h0, h0), atom, centre)
assert abs(force(b, gp) - force(b, gw)) < 1e-10
assert abs(force(b, gw) - F_exact) > 1e-4
print(f"Spacing 0.3 bohr along x, {h0} bohr along y and z:")
print(f"  error of both forms {force(b, gw) - F_exact:.3e} hartree/bohr")

# Finite-difference gradients of psi in the wavefunction form
print(f"Wavefunction form with stencil gradient, h = {h0} bohr, rms error:")
stencil = {order: rms_errors(h0, order)[1] for order in (2, 4, 8, 12)}
for order, value in stencil.items():
    print(f"  order {order}: {value:.3e} hartree/bohr")
assert stencil[2] > rms_P > stencil[12]

# Band-limited random psi in 1D, atom moved over the whole cell, psi fixed
N = 20
rng = np.random.default_rng(7)
R = L * np.arange(240) / 240


def s_type(x):
    g = np.exp(-x**2 / (2 * sigma**2))
    return g, -x / sigma**2 * g


def p_type(x):
    g = np.exp(-x**2 / (2 * sigma**2))
    return x * g, (1 - x**2 / sigma**2) * g


def overlap_gradients(projector, k, c, n):
    x = L * np.arange(n) / n
    beta, slope = projector(wrap(x[:, None] - R[None, :]))
    waves = np.exp(1j * np.outer(x, k))
    psi, psi_slope = waves @ c, waves @ (1j * k * c)
    return -L / n * (psi @ slope), L / n * (psi_slope @ beta)


print(f"1D random psi, h = {h0} bohr, gain in g (rms over atom positions):")
for m in (3, 6, 9):
    k = 2 * np.pi / L * np.arange(-m, m + 1)
    c = rng.normal(size=k.size) + 1j * rng.normal(size=k.size)
    bound = (G0 - k[-1]) / k[-1]
    gains = []
    for projector in (s_type, p_type):
        reference = overlap_gradients(projector, k, c, 480)
        assert np.max(abs(reference[0] - reference[1])) < 1e-9
        coarse = overlap_gradients(projector, k, c, N)
        measured = [np.sqrt(np.mean(abs(u - v)**2))
                    for u, v in zip(coarse, reference)]
        parseval = np.zeros(2)
        for n in (-3, -2, -1, 1, 2, 3):
            q = k + n * G0
            B = dx * np.exp(1j * np.outer(q, fine)) @ projector(fine)[0]
            weight = abs(c * B)**2
            parseval += [np.sum(weight * q**2), np.sum(weight * k**2)]
        assert np.allclose(measured, np.sqrt(parseval), rtol=1e-6)
        gains.append(measured[0] / measured[1])
        assert gains[-1] >= bound
    print(f"  k_c = {k[-1]:.4f} 1/bohr: s {gains[0]:.3f}, p {gains[1]:.3f},"
          f" lower bound {bound:.3f}")

# Reversed roles: orbital sharper than projector
errors = []
x = h0 * np.arange(N)
for s in h0 * np.arange(10) / 10:
    beta, beta_slope = gaussian(x - L / 2 - s, a)
    psi, psi_slope = gaussian(x - L / 2 - s - d, sigma)
    g_p = -h0 * np.sum(beta_slope * psi)
    g_analytic = h0 * np.sum(beta * psi_slope)
    g_spectral = h0 * np.sum(beta * spectral_derivative(psi, h0))
    assert abs(g_spectral - g_p) < 1e-6
    errors.append([g_p - X * I_x, g_analytic - X * I_x])
sharp = np.sqrt(np.mean(np.square(errors), axis=0))
assert sharp[1] > 3 * sharp[0]
print("Widths exchanged (sharp orbital, smooth projector), 1D rms error of g:")
print(f"  projector form {sharp[0]:.3e}, wavefunction form with analytic"
      f" gradient {sharp[1]:.3e} 1/bohr")
print("all assertions hold")
```

It prints:

```
Widths: projector 0.4 bohr, orbital 1.2 bohr; separation 0.8 bohr
Cell side 12.0 bohr, D = 1.0 hartree, occupation f = 2.0
Continuum overlap b = 0.380512, g = 0.190256 1/bohr
Continuum force F = -0.289578 hartree/bohr = -14.8907 eV/angstrom
1D integrands at h = 0.6 bohr, first G = 10.4720 1/bohr:
  damping eps = |M(G)/M(0)| = 3.7235e-04
  momentum share: projector 9.4248, orbital 1.0472 1/bohr; X = 0.5000 1/bohr
  |alias/integral|: projector form 7.0285e-03, wavefunction form 8.6417e-04
  ratio of alias sizes 8.133; limit (a/sigma)^2 = 9.000
3D force, rms error over 125 positions (hartree/bohr):
  h = 0.4 bohr: projector 2.247e-07, wavefunction 3.688e-08, gain 6.09
    first-order formula: 2.247e-07, 3.688e-08
  h = 0.5 bohr: projector 1.081e-04, wavefunction 2.022e-05, gain 5.35
    first-order formula: 1.081e-04, 2.022e-05
  h = 0.6 bohr: projector 2.922e-03, wavefunction 6.173e-04, gain 4.73
    first-order formula: 2.922e-03, 6.173e-04
  at h = 0.6 bohr in meV/angstrom: projector 150.28, wavefunction 31.74
One position, h = 0.6 bohr, atom 0.15 bohr past a grid point along x:
  b = 0.380868, g_P = 0.188644, g_W = 0.190633 1/bohr
  F_P = -0.287394, F_W = -0.290423 hartree/bohr
  -dE_grid/dR at fixed psi = -0.287394 hartree/bohr
Spacing 0.3 bohr along x, 0.6 bohr along y and z:
  error of both forms -8.636e-04 hartree/bohr
Wavefunction form with stencil gradient, h = 0.6 bohr, rms error:
  order 2: 2.692e-02 hartree/bohr
  order 4: 4.704e-03 hartree/bohr
  order 8: 7.051e-04 hartree/bohr
  order 12: 6.188e-04 hartree/bohr
1D random psi, h = 0.6 bohr, gain in g (rms over atom positions):
  k_c = 1.5708 1/bohr: s 5.920, p 5.959, lower bound 5.667
  k_c = 3.1416 1/bohr: s 2.395, p 2.414, lower bound 2.333
  k_c = 4.7124 1/bohr: s 1.312, p 1.350, lower bound 1.222
Widths exchanged (sharp orbital, smooth projector), 1D rms error of g:
  projector form 3.875e-04, wavefunction form with analytic gradient 3.152e-03 1/bohr
all assertions hold
```
